\section*{Oxide smoothing of fine-grained work-function noise: margin comments on limits and scaling}

\paragraph{The result under comment.}
A metal gate lies on an oxide of thickness $t$, and its work function varies from grain to grain with standard deviation $\sigma_\Phi$. For grains much smaller than $t$, the variance of the local threshold voltage above an equipotential channel is
\begin{equation}
\operatorname{var}V_T=\frac{3\zeta(3)}{4\pi}\left(\frac{\sigma_\Phi}{q}\right)^2\frac{A_g}{t^2}.
\label{eq:main}
\end{equation}
Here $q>0$ is the elementary charge, $A_g$ is the correlation area of the grains, and $\zeta$ is the Riemann zeta function. The comments below supply the definitions, the integral, the corrections at both ends and the crossovers.

\paragraph{On ``local threshold''.}
Put the channel at $z=0$ and the gate at $z=t$. The oxide has uniform, isotropic permittivity and no fluctuating charge. Define the local threshold as the gate voltage at which the normal field at a given channel point reaches a fixed value. A uniform rise $\delta\Phi$ of the work function lowers the potential at the gate surface by $\delta\Phi/q$, so the gate voltage must rise by $\delta\Phi/q$ to restore the field. For a nonuniform work function, the local threshold shift is $t$ times the loss of field at that point.

\paragraph{On the weight of one mode.}
Let the gate-surface potential contain a Fourier mode of in-plane wave vector $\mathbf k$, with $k=|\mathbf k|$. Laplace's equation, with zero potential variation at the channel, gives the profile $\sinh(kz)/\sinh(kt)$. Its slope at $z=0$, multiplied by $t$, is the weight
\begin{equation}
w(kt)=\frac{kt}{\sinh kt}.
\label{eq:w}
\end{equation}
The permittivity has cancelled. The two limits are
\begin{equation}
w=1-\frac{(kt)^2}{6}+\dots\quad(kt\ll1),\qquad
w=2kt\,e^{-kt}\left(1+e^{-2kt}+\dots\right)\quad(kt\gg1).
\end{equation}
Long waves pass unchanged and short waves are suppressed exponentially. The weight is one half at $kt=2.18$, that is, at a wavelength of $2.89\,t$.

\paragraph{On what dimensional analysis settles.}
Let $g$ be the grain size. The available quantities are $\sigma_\Phi/q$, $g$ and $t$. Since the problem is linear in the work function,
\begin{equation}
\operatorname{var}V_T=\left(\frac{\sigma_\Phi}{q}\right)^2F(s),\qquad s=\frac gt .
\label{eq:F}
\end{equation}
White noise carries less information: its strength $\sigma_\Phi^2A_g$ is a single quantity, and $t$ is then the one remaining length. The variance must therefore be a pure number times $(\sigma_\Phi/q)^2A_g/t^2$. Dimensional analysis fixes the power of $t$; the integral over modes fixes the number.

\paragraph{On ``spectral density'' and the factor $(2\pi)^2$.}
The convention used here is
\begin{equation}
\langle\delta\Phi(\mathbf r)\,\delta\Phi(0)\rangle=\int\frac{d^2k}{(2\pi)^2}\,S(\mathbf k)\,e^{i\mathbf k\cdot\mathbf r}.
\end{equation}
Write the left side as $\sigma_\Phi^2C(\mathbf r)$ with $C(0)=1$. Then $S(0)=\sigma_\Phi^2\int C\,d^2r$, which defines $A_g=\int C\,d^2r$.

If grains carry independent values of equal variance, $C(\mathbf r)$ is the probability that two points separated by $\mathbf r$ share a grain. A randomly placed point selects a grain with probability proportional to its area, and integration over the second point returns that grain's area. Hence
\begin{equation}
A_g=\frac{\langle A^2\rangle}{\langle A\rangle},
\end{equation}
where the averages run over grains of area $A$. It equals the mean area when all areas are equal and exceeds it when they are spread.

\paragraph{On the number in front.}
With $S=\sigma_\Phi^2A_g$ at every $k$ and $x=kt$,
\begin{equation}
\operatorname{var}V_T=\left(\frac{\sigma_\Phi}{q}\right)^2\frac{A_g}{2\pi t^2}\,I_3,
\qquad I_n=\int_0^\infty\frac{x^n}{\sinh^2x}\,dx .
\end{equation}
Expand $1/\sinh^2x=4\sum_{m\ge1}m\,e^{-2mx}$ and integrate term by term, for $n>1$:
\begin{equation}
I_n=4\,n!\sum_{m\ge1}\frac{m}{(2m)^{n+1}}=\frac{n!\,\zeta(n)}{2^{\,n-1}} .
\label{eq:In}
\end{equation}
Thus $I_3=3\zeta(3)/2$, which proves \eqref{eq:main}. The prefactor is $0.2870$.

The variance of ideal white noise at a point diverges, but the weight makes the integral converge. The integrand $x^3/\sinh^2x$ peaks where $2x=3\tanh x$, at $x=1.29$. The strongest contribution per unit $k$ therefore comes from a wavelength of $4.88\,t$, set by the oxide and not by the grains.

\paragraph{On a grain model that covers both ends.}
To find the corrections, take square grains of side $g$ on a grid whose origin is random. Each grain has an independent work function of variance $\sigma_\Phi^2$. The probability of sharing a grain is
\begin{equation}
C(x,y)=\left(1-\frac{|x|}{g}\right)\left(1-\frac{|y|}{g}\right),\qquad |x|,|y|\le g,
\label{eq:C}
\end{equation}
and zero elsewhere, where $x,y$ now denote in-plane separations. Its transform gives
\begin{equation}
S(\mathbf k)=\sigma_\Phi^2g^2\,
\operatorname{sinc}^2\!\frac{k_xg}{2}\,
\operatorname{sinc}^2\!\frac{k_yg}{2},
\qquad \operatorname{sinc}u=\frac{\sin u}{u}.
\end{equation}
So $A_g=g^2$, and for every ratio $s=g/t$
\begin{equation}
F(s)=g^2\int\frac{d^2k}{(2\pi)^2}\,
\operatorname{sinc}^2\!\frac{k_xg}{2}\,
\operatorname{sinc}^2\!\frac{k_yg}{2}\;w^2(kt).
\label{eq:full}
\end{equation}

\paragraph{On ``much smaller than $t$''.}
For small $g$, use $\operatorname{sinc}^2u=1-u^2/3+\dots$. The two factors combine to $1-k^2g^2/12+\dots$, which is isotropic at this order. The correction calls for $I_5=15\zeta(5)/2$ from \eqref{eq:In}, and
\begin{equation}
F(s)=\frac{3\zeta(3)}{4\pi}\,s^2\left[1-\frac{5\zeta(5)}{12\zeta(3)}\,s^2+O(s^4)\right],\qquad s\ll1 .
\label{eq:fine}
\end{equation}
The coefficient of $s^2$ in the bracket is $-0.359$. White noise overestimates the variance at this order because a finite grain has less short-wave power. By the leading correction alone, the reduction reaches one tenth at $g/t=0.527$.

\paragraph{On the other end, grains much wider than the oxide.}
Let $P(\mathbf r)$ be the inverse transform of $w^2(kt)$. Then $F=\int C\,P\,d^2r$, with $\int P\,d^2r=w^2(0)=1$. The nearest singularities of $w^2$ lie at $kt=\pm i\pi$, so $P$ decays as $e^{-\pi r/t}$ times a power of $r$. For $g\gg t$, the product in \eqref{eq:C} may be used at all separations, with an error that is exponentially small in $g/t$. Two moments of $P$ remain.

For the first, insert $|x|=(2/\pi)\int_0^\infty(1-\cos px)\,p^{-2}\,dp$ and put $u=pt$:
\begin{equation}
\int|x|\,P\,d^2r=\frac{2t}{\pi}\int_0^\infty\left(\frac1{u^2}-\frac1{\sinh^2u}\right)du
=\frac{2t}{\pi}\Big[\coth u-\frac1u\Big]_0^\infty=\frac{2t}{\pi}.
\end{equation}
For the second, $w^2=1-k^2t^2/3+\dots$ gives $\int r^2P\,d^2r=4t^2/3$. The angular mean of $|\cos\theta\sin\theta|$ is $1/\pi$, so $\int|xy|\,P\,d^2r=4t^2/(3\pi)$. Therefore
\begin{equation}
F(s)=1-\frac{4}{\pi s}+\frac{4}{3\pi s^2}+\text{exponentially small terms},\qquad s\gg1 .
\label{eq:coarse}
\end{equation}
The leading loss is proportional to $t/g$, the relative area of strips of width of order $t$ along the grain edges.

\paragraph{On reading the limits as powers of thickness.}
At fixed $g$, the logarithmic slope of the standard deviation follows from \eqref{eq:fine} and \eqref{eq:coarse}:
\begin{equation}
\frac{d\ln\sqrt F}{d\ln t}\to-1\quad(t\gg g),\qquad
\frac{d\ln\sqrt F}{d\ln t}=-\frac{2t}{\pi g}+\dots\quad(t\ll g).
\end{equation}
Doubling a thick oxide halves the local noise; doubling a very thin one changes it at first order in $t/g$. At fixed $t$, the standard deviation grows in proportion to $g$ for fine grains and saturates at $\sigma_\Phi/q$ for coarse ones.

\paragraph{On where the crossover lies.}
The leading forms $3\zeta(3)s^2/(4\pi)$ and $1$ meet at
\begin{equation}
s_*=\sqrt{\frac{4\pi}{3\zeta(3)}}=1.867.
\label{eq:cross}
\end{equation}
At this ratio the full integral \eqref{eq:full} gives $F=0.446$, whereas both leading forms give 1. The crossover is therefore a broad bend below the two asymptotes.

The same number measures the averaging area. Equation \eqref{eq:main} can be written as $(\sigma_\Phi/q)^2/N$ with
\begin{equation}
N=\frac{(s_*t)^2}{A_g}.
\end{equation}
The channel point responds as if it averaged $N$ independent grains in a square of side $s_*t$.

\paragraph{On permittivity at fixed capacitance.}
Permittivity $\varepsilon$ is absent from \eqref{eq:main}, but it returns if the capacitance per area $c_{\rm ox}=\varepsilon/t$ is held fixed. Then $t=\varepsilon/c_{\rm ox}$ and
\begin{equation}
\operatorname{var}V_T=\frac{3\zeta(3)}{4\pi}\left(\frac{\sigma_\Phi}{q}\right)^2\frac{A_g\,c_{\rm ox}^2}{\varepsilon^2}.
\end{equation}
For a single uniform layer in the fine-grain regime, doubling $\varepsilon$ at fixed capacitance quarters the variance. The smoothing length is the physical thickness, not the equivalent one.

\paragraph{On averaging over a patch of channel.}
``Local'' means a point. Now average the local threshold over a square patch of side $a$, keeping $g\ll t$. Each mode acquires the factor $\operatorname{sinc}(k_xa/2)\operatorname{sinc}(k_ya/2)$. Its square has the form of the grain spectrum, with $a$ in place of $g$, so no new integral is needed:
\begin{equation}
\operatorname{var}\overline{V_T}=\left(\frac{\sigma_\Phi}{q}\right)^2\frac{A_g}{a^2}\,F\!\left(\frac at\right).
\label{eq:patch}
\end{equation}
For $a\ll t$ this returns \eqref{eq:main}, reduced by the bracket of \eqref{eq:fine} with $s=a/t$. For $a\gg t$ it becomes
\begin{equation}
\operatorname{var}\overline{V_T}=\left(\frac{\sigma_\Phi}{q}\right)^2\frac{A_g}{a^2}\left(1-\frac{4t}{\pi a}+\dots\right).
\end{equation}
The oxide thickness has left the leading term: smoothing redistributes the noise laterally and preserves its $k=0$ component. The two leading forms cross at $a=s_*t$.

\paragraph{On numbers for a TaN/SiO$_2$ model stack.}
Model a nanocrystalline TaN gate by square grains of side 1 nm on 5 nm of SiO$_2$, above an equipotential channel. The spread $\sigma_\Phi=0.1$ eV is assumed, so the voltages below belong to the model. The ratio is $g/t=0.200$. The standard deviation of the local threshold is:
\begin{center}
\begin{tabular}{lc}
Form used & Standard deviation (mV)\\
\hline
No smoothing, $\sigma_\Phi/q$ & 100.00\\
White noise, \eqref{eq:main} & 10.714\\
With leading correction, \eqref{eq:fine} & 10.637\\
Full integral, \eqref{eq:full} & 10.638
\end{tabular}
\end{center}
The averaging square has side 9.33 nm and holds $N=87.1$ grains. At this oxide thickness, the crossover to coarse-grain behaviour lies at a grain side of 9.33 nm. At this grain size, it lies at an oxide thickness of 0.536 nm. The leading correction to the variance reaches one tenth at a grain side of 2.64 nm.

For a patch of side 20 nm, \eqref{eq:patch} gives a standard deviation of 4.21 mV. Without the oxide factor $F(a/t)$, the value would be 5 mV.